**Spin-orbit splitting of majority-spin px and py bands on a square lattice**

The program tests the first-order gap $\lambda|\cos\theta|$ at a band crossing, where $\lambda$ is the spin-orbit constant and $\theta$ is the angle between the majority spin and the layer normal. It obtains the orbital angular momentum matrices by differentiation and quadrature, builds the hopping from neighbour sums, and diagonalizes a Hamiltonian with three p orbitals and two spins. It asserts the projected spin-orbit matrix, the first-order splitting on and off the crossing, and the closed form for perpendicular magnetization. Further assertions cover the second-order in-plane gap, the crossings that survive for two in-plane directions, and the term linear in $\lambda$ when the horizontal mirror is broken. For $\lambda=0.3$ eV, the output shows, at the crossing near $(k_xa,k_ya)=(\pi/2,\pi/2)$, a gap of 308.7 meV for perpendicular magnetization and zero, to the printed precision, for magnetization along $x$. At an in-plane azimuth of 45° a gap of 7.35 meV remains there in the nearest-neighbour model; its leading term is of second order in $\lambda$, and its size varies along the crossing line. For the example, the output also gives the effects of diagonal hopping and mirror breaking, the band overlap, and the out-of-plane tilt at which the first-order gap equals $k_BT$ at 300 K.

## Program and output

```python
# Result under test: majority-spin px and py bands that cross on a flat square
# lattice are split by lambda*|cos(theta)| to first order in spin-orbit coupling.
# theta, phi: polar and azimuthal angles of the majority spin direction n.
# lambda: coupling in lambda L.S; exchange: majority-minority splitting.
# offset: pz on-site energy above px,py; v_sigma, v_pi: neighbour hoppings.
# t2: px-py hopping to diagonal neighbours; gamma: mirror-breaking px-pz hopping.
# Energies are in eV and wavevectors are multiplied by the lattice constant.
import numpy as np
import sympy as sp
from scipy.optimize import minimize_scalar
from scipy.constants import k as boltzmann, e as charge

lam, exchange, offset = 0.3, 3.0, 2.0
v_sigma, v_pi = 0.5, -0.1
t2_example, gamma_example, temperature = 0.02, 0.05, 300.0
pi = np.pi

# Orbital angular momentum from differentiation and quadrature on the unit sphere
coords = sp.symbols("x y z", real=True)
radius = sp.sqrt(sum(c**2 for c in coords))
nodes, weights = np.polynomial.legendre.leggauss(8)
azimuths = 2*pi*np.arange(16)/16
cz, az = np.meshgrid(nodes, azimuths, indexing="ij")
points = [np.sqrt(1-cz**2)*np.cos(az), np.sqrt(1-cz**2)*np.sin(az), cz]
area = weights[:, None]*np.ones_like(az)*2*pi/16
L = np.zeros((3, 3, 3), dtype=complex)
for a in range(3):
    b, c = (a+1) % 3, (a+2) % 3
    for col in range(3):
        f = coords[col]*sp.exp(-radius)
        rotated = coords[b]*sp.diff(f, coords[c])-coords[c]*sp.diff(f, coords[b])
        values = sp.lambdify(coords, rotated, "numpy")(*points)*np.exp(1)
        for row in range(3):
            L[a, row, col] = -1j*3/(4*pi)*np.sum(area*points[row]*values)
for a in range(3):
    for b in range(3):
        for c in range(3):
            assert abs(L[a, b, c]+1j*int(sp.LeviCivita(a, b, c))) < 1e-12

pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
identity2 = np.eye(2)
spin_orbit = sum(np.kron(L[a], pauli[a]) for a in range(3))/2


def direction(theta, phi):
    return np.array([np.sin(theta)*np.cos(phi),
                     np.sin(theta)*np.sin(phi), np.cos(theta)])


def orbital_hamiltonian(kx, ky, t2=0.0, gamma=0.0):
    h = np.diag([0, 0, offset]).astype(complex)
    for ix in (-1, 0, 1):
        for iy in (-1, 0, 1):
            distance2 = ix*ix+iy*iy
            if distance2 == 0:
                continue
            u = np.array([ix, iy, 0])/np.sqrt(distance2)
            vs, vp = (v_sigma, v_pi) if distance2 == 1 else (t2, -t2)
            hop = vs*np.outer(u, u)+vp*(np.eye(3)-np.outer(u, u))
            if distance2 == 1:
                hop[:, 2] += gamma*u
                hop[2, :] -= gamma*u
            h += hop*np.exp(1j*(kx*ix+ky*iy))
    return h


def hamiltonian(kx, ky, n, coupling, t2=0.0, gamma=0.0):
    spin = exchange/2*(identity2-np.einsum("a,aij->ij", n, pauli))
    return (np.kron(orbital_hamiltonian(kx, ky, t2, gamma), identity2)
            + np.kron(np.eye(3), spin)+coupling*spin_orbit)


def splitting(kx, ky, n, coupling, t2=0.0, gamma=0.0):
    e = np.linalg.eigvalsh(hamiltonian(kx, ky, n, coupling, t2, gamma))
    return e[1]-e[0]


def cut_minimum(n, coupling, gamma=0.0):
    # Cut through (pi/2, pi/2), at right angles to the crossing line
    found = minimize_scalar(
        lambda q: splitting(pi/2+q, pi/2-q, n, coupling, gamma=gamma),
        bounds=(-0.3, 0.3), method="bounded", options={"xatol": 1e-13})
    return found.fun, found.x


# Hopping formulas against the explicit neighbour sum
for kx, ky in ((0.3, 1.1), (2.0, -0.7), (1.3, 1.3)):
    h = orbital_hamiltonian(kx, ky, t2_example)
    d = 2*(v_sigma-v_pi)*(np.cos(kx)-np.cos(ky))
    assert abs(h[0, 0]-h[1, 1]-d) < 1e-12
    assert abs(h[0, 1]+4*t2_example*np.sin(kx)*np.sin(ky)) < 1e-12

# Projection on the majority spin, and the first-order law in the six-state model
for theta in (0.0, 0.4, 1.1, pi/2):
    n = direction(theta, 0.7)
    spinor = np.linalg.eigh(np.einsum("a,aij->ij", n, pauli))[1][:, 1:]
    basis = np.kron(np.eye(3)[:, :2], spinor)
    projected = basis.conj().T @ spin_orbit @ basis
    assert np.allclose(projected, np.cos(theta)*pauli[1]/2, atol=1e-12)
    small = 1e-4
    assert abs(cut_minimum(n, small)[0]/small-abs(np.cos(theta))) < 1e-3
    assert abs(splitting(pi, pi, n, small, t2_example)/small
               - abs(np.cos(theta))) < 1e-3

# Off the crossing: hopping and spin-orbit terms add in squares
small, small_t2, theta = 1e-3, 1e-4, 0.6
kx, ky = pi/2+4e-4, pi/2-4e-4
d = 2*(v_sigma-v_pi)*(np.cos(kx)-np.cos(ky))
m = -4*small_t2*np.sin(kx)*np.sin(ky)
two_band = np.sqrt(d*d+4*m*m+(small*np.cos(theta))**2)
assert abs(splitting(kx, ky, direction(theta, 0.7), small, small_t2)
           / two_band-1) < 2e-3

# Perpendicular magnetization: closed form including the minority pz state
normal, along_x = direction(0, 0), direction(pi/2, 0)
along_diagonal = direction(pi/2, pi/4)
perp_full = cut_minimum(normal, lam)[0]
high = offset+exchange
lower = (high-lam/2-np.sqrt((high+lam/2)**2+2*lam**2))/2
perp_formula = lam/2-lower
assert abs(perp_full-perp_formula) < 1e-9


def second_order(coupling):
    return coupling**2*exchange/(4*offset*(offset+exchange))


# In-plane magnetization: second-order gap and protected crossing
for phi in (pi/9, pi/4):
    small = 0.003
    ratio = cut_minimum(direction(pi/2, phi), small)[0]/(
        second_order(small)*abs(np.sin(2*phi)))
    assert abs(ratio-1) < 0.01
x_gap, x_shift = cut_minimum(along_x, lam)
assert x_gap < 1e-7 and abs(x_shift) > 1e-4
small_shift = cut_minimum(along_x, 0.003)[1]
shift_energy = 4*(v_sigma-v_pi)*abs(np.sin(small_shift))
assert abs(shift_energy/second_order(0.003)-1) < 0.01
reflection = np.kron(np.diag([-1, 1, 1]), pauli[0])
h = hamiltonian(0.8, 1.7, along_x, lam)
assert np.allclose(reflection @ h, h @ reflection, atol=1e-12)
diagonal_gap = cut_minimum(along_diagonal, lam)[0]
assert diagonal_gap < 0.05*perp_full

# Diagonal hopping: a crossing survives near M for n along [110]
node_searches = []
for sign in (-1, 1):
    found = minimize_scalar(
        lambda s: splitting(pi+s, pi+sign*s, along_diagonal, lam, t2_example),
        bounds=(0, 0.5), method="bounded", options={"xatol": 1e-13})
    node_searches.append((found.fun, found.x))
node_gap, node_position = min(node_searches)
assert node_gap < 1e-7 and node_position > 0.01
mixing_zero = splitting(pi/2, pi/2, normal, 0, t2_example)
mixing_perp = splitting(pi/2, pi/2, normal, lam, t2_example)
assert abs(mixing_zero-8*t2_example) < 1e-12

# Broken horizontal mirror: the part odd in n is linear in the coupling
small, small_gamma = 1e-3, 0.02
odd_part = abs(cut_minimum(along_x, small, small_gamma)[0]
               - cut_minimum(-along_x, small, small_gamma)[0])/2
assert abs(odd_part/(2*small_gamma*small/offset)-1) < 0.02
buckled = [cut_minimum(along_x, 0, gamma_example)[0],
           cut_minimum(along_x, lam, gamma_example)[0],
           cut_minimum(-along_x, lam, gamma_example)[0]]

# Full polarization and overlap of the split bands over the Brillouin zone
grid = np.linspace(-pi, pi, 41)
bands_zero = np.array([np.linalg.eigvalsh(hamiltonian(x, y, normal, 0))
                       for x in grid for y in grid])
bands_perp = np.array([np.linalg.eigvalsh(hamiltonian(x, y, normal, lam))
                       for x in grid for y in grid])
isolation = bands_zero[:, 2].min()-bands_zero[:, 1].max()
overlap = bands_perp[:, 0].max()-bands_perp[:, 1].min()
assert isolation > 0 and overlap > 0


def minority_weight(n):
    vectors = np.linalg.eigh(hamiltonian(pi/2, pi/2, n, lam))[1][:, :2]
    spin = (identity2-np.einsum("a,aij->ij", n, pauli))/2
    projector = np.kron(np.eye(3), spin)
    return np.trace(vectors.conj().T @ projector @ vectors).real/2


thermal = boltzmann*temperature/charge
thermal_tilt = np.degrees(np.arcsin(thermal/lam))

print(f"spin-orbit constant lambda: {lam:.3f} eV")
print(f"exchange splitting: {exchange:.3f} eV")
print(f"pz offset D at chosen crossing: {offset:.3f} eV")
print(f"sigma hopping: {v_sigma:.3f} eV")
print(f"pi hopping: {v_pi:.3f} eV")
print(f"isolation of majority px,py bands: {isolation:.3f} eV")
print("gaps at the crossing near ka = (pi/2, pi/2), azimuth 0:")
for degrees in (0, 30, 60, 85, 90):
    n = direction(np.radians(degrees), 0)
    first = lam*abs(np.cos(np.radians(degrees)))
    full = cut_minimum(n, lam)[0]
    print(f"theta {degrees:2d} deg: first order {1000*first:.2f} meV, "
          f"six-state {1000*full:.2f} meV")
print(f"perpendicular gap, closed form: {1000*perp_formula:.2f} meV")
print(f"in-plane second-order scale delta: {1000*second_order(lam):.2f} meV")
print(f"in-plane gap at phi 45 deg, six-state: {1000*diagonal_gap:.2f} meV")
print(f"crossing shift |q|a for n along x: {abs(x_shift):.5f} rad")
print(f"mean minority weight, perpendicular: {100*minority_weight(normal):.3f} %")
print(f"mean minority weight, along x: {100*minority_weight(along_x):.3f} %")
print(f"diagonal-neighbour hopping t2: {1000*t2_example:.1f} meV")
print(f"t2 splitting at (pi/2,pi/2), lambda=0: {1000*mixing_zero:.2f} meV")
print(f"same point, perpendicular, with lambda: {1000*mixing_perp:.2f} meV")
print(f"surviving node, n along [110], |kx a-pi|: {node_position:.4f} rad")
print(f"mirror-breaking hopping gamma: {1000*gamma_example:.1f} meV")
print(f"gap with gamma, lambda=0: {1000*buckled[0]:.2f} meV")
print(f"gap with gamma and lambda, n along +x: {1000*buckled[1]:.2f} meV")
print(f"gap with gamma and lambda, n along -x: {1000*buckled[2]:.2f} meV")
print(f"band overlap, perpendicular: {overlap:.3f} eV")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy: {1000*thermal:.2f} meV")
print(f"out-of-plane tilt with first-order gap kT: {thermal_tilt:.2f} deg")
print("all tests passed")
```

Running it gives:

```
spin-orbit constant lambda: 0.300 eV
exchange splitting: 3.000 eV
pz offset D at chosen crossing: 2.000 eV
sigma hopping: 0.500 eV
pi hopping: -0.100 eV
isolation of majority px,py bands: 0.400 eV
gaps at the crossing near ka = (pi/2, pi/2), azimuth 0:
theta  0 deg: first order 300.00 meV, six-state 308.72 meV
theta 30 deg: first order 259.81 meV, six-state 266.64 meV
theta 60 deg: first order 150.00 meV, six-state 153.13 meV
theta 85 deg: first order 26.15 meV, six-state 26.63 meV
theta 90 deg: first order 0.00 meV, six-state 0.00 meV
perpendicular gap, closed form: 308.72 meV
in-plane second-order scale delta: 6.75 meV
in-plane gap at phi 45 deg, six-state: 7.35 meV
crossing shift |q|a for n along x: 0.00309 rad
mean minority weight, perpendicular: 0.084 %
mean minority weight, along x: 0.323 %
diagonal-neighbour hopping t2: 20.0 meV
t2 splitting at (pi/2,pi/2), lambda=0: 160.00 meV
same point, perpendicular, with lambda: 347.66 meV
surviving node, n along [110], |kx a-pi|: 0.1572 rad
mirror-breaking hopping gamma: 50.0 meV
gap with gamma, lambda=0: 9.95 meV
gap with gamma and lambda, n along +x: 6.03 meV
gap with gamma and lambda, n along -x: 25.50 meV
band overlap, perpendicular: 1.289 eV
temperature: 300 K
thermal energy: 25.85 meV
out-of-plane tilt with first-order gap kT: 4.94 deg
all tests passed
```
